# How much surface band bending does a photoelectron core-level shift show?: a numerical check

```python
"""
Result under test: a parabolic band bending u(z) = Vs (1 - z/W)^2, zero for z > W,
averaged with the photoelectron escape weight exp(-z/lam)/lam, has the mean
    <u>/Vs = 1 - 2 r + 2 r^2 (1 - exp(-1/r)),   r = lam/W.
z: depth, W: depletion width, lam: escape depth along the normal, Vs: surface band
bending. For lam = 2 nm and W = 10 nm the mean is about 68 percent of Vs.
Lengths are in nm and energies in eV unless a name says otherwise.
The material parameters are rough values in the regime of heavily doped n-type GaN.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# ---------------- inputs ----------------
width = 10.0             # nm
escape = 2.0             # nm
donors_cm3 = 1.0e19
eps_rel = 10.0
mass_rel = 0.2
temperature = 300.0      # K
breakdown_rough = 3.0    # MV/cm, rough
hole_current = 1.0e-7    # A/cm^2, rough photohole current to the surface

q_e, hbar = const.e, const.hbar
mass = mass_rel * const.m_e
donors = donors_cm3 * 1e6
eps = eps_rel * const.epsilon_0
kT = const.k * temperature / q_e
curvature = q_e * donors / eps * 1e-18       # eV/nm^2
v_s = curvature * width**2 / 2


def visible_fraction(r):
    return 1 - 2*r + 2*r**2*(1 - np.exp(-1/r))


def average_by_quadrature(r):
    return quad(lambda x: (1 - x)**2*np.exp(-x/r)/r, 0, 1,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


# ---------------- the average: symbolic, numerical, limits ----------------
x_s, r_s = sp.symbols("x r", positive=True)
integral = sp.integrate(sp.expand((1 - x_s)**2)*sp.exp(-x_s/r_s)/r_s, (x_s, 0, 1))
closed = 1 - 2*r_s + 2*r_s**2*(1 - sp.exp(-1/r_s))
assert sp.simplify(sp.expand(integral - closed)) == 0
for r_test in (0.05, 0.2, 0.7, 3.0):
    assert abs(average_by_quadrature(r_test) - visible_fraction(r_test)) < 1e-10
assert abs(average_by_quadrature(0.03) - (1 - 0.06 + 2*0.03**2)) < 1e-10
assert abs(average_by_quadrature(50.0)*3*50.0 - 1) < 0.01

ratio = escape / width
eta = visible_fraction(ratio)
assert round(100*average_by_quadrature(ratio)) == 68

# emission at an angle: integrate along the slanted path of the electron
angle = np.radians(60.0)
slanted = quad(lambda s: (1 - s*np.cos(angle)/width)**2*np.exp(-s/escape)/escape,
               0, width/np.cos(angle), epsabs=1e-12)[0]
eta_angle = visible_fraction(escape*np.cos(angle)/width)
assert abs(slanted - eta_angle) < 1e-9

# ---------------- Poisson equation with mobile electrons ----------------
step = 0.01
depth = np.arange(0, 4001)*step


def solve_poisson(electron_ratio):
    """Newton solution of u'' = curvature*(1 - n/N), u(0)=v_s, u(40 nm)=0.
    electron_ratio(u) returns n/N and its derivative with respect to u."""
    u = np.where(depth < width, v_s*(1 - depth/width)**2, 0.0)
    for _ in range(200):
        n, dn = electron_ratio(u[1:-1])
        residual = -(u[2:] - 2*u[1:-1] + u[:-2])/step**2 + curvature*(1 - n)
        bands = np.full((3, len(n)), -1/step**2)
        bands[1] = 2/step**2 - curvature*dn
        change = solve_banded((1, 1), bands, -residual)
        u[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            return u
    raise RuntimeError("Poisson iteration did not converge")


def escape_average(u):
    return simpson(u*np.exp(-depth/escape)/escape, x=depth)


def cold_carriers(thermal):
    def electron_ratio(u):
        n = np.exp(-u/thermal)
        return n, -n/thermal
    return electron_ratio


# ever colder classical carriers must bring back the parabola and its average
cold_errors = []
for thermal in (0.002, 0.001):
    u_cold = solve_poisson(cold_carriers(thermal))
    cold_errors.append(escape_average(u_cold)/v_s - eta)
assert abs(cold_errors[1]) < 1e-3
assert abs(cold_errors[0]/cold_errors[1] - 2) < 0.25
parabola = np.where(depth < width, v_s*(1 - depth/width)**2, 0.0)
assert np.max(np.abs(u_cold - parabola)) < 0.005*v_s

# Fermi-Dirac electrons at the temperature of use
nodes = np.arange(0, 8, 0.02)
band_density = 2*(mass*const.k*temperature/(2*np.pi*hbar**2))**1.5


def fermi_half(reduced):
    occupation = expit(np.atleast_1d(reduced)[:, None] - nodes**2)
    weight = 2*nodes**2*0.02*2/np.sqrt(np.pi)
    return occupation @ weight, (occupation*(1 - occupation)) @ weight


reference = float(mp.re(-mp.polylog(mp.mpf(3)/2, -mp.exp(2))))
assert abs(fermi_half(2.0)[0][0]/reference - 1) < 1e-8
fermi_level = brentq(lambda m: band_density*fermi_half(m/kT)[0][0]/donors - 1,
                     -0.5, 0.5, xtol=1e-14)


def real_carriers(u):
    value, slope = fermi_half((fermi_level - u)/kT)
    return band_density*value/donors, -band_density*slope/donors/kT


eta_real = escape_average(solve_poisson(real_carriers))/v_s
assert 0 < eta_real - eta < 0.05

# ---------------- spectrum: centroid and peak maximum ----------------
gl_x, gl_w = np.polynomial.legendre.leggauss(400)
z_gl = width*(gl_x + 1)/2
shifts = np.append(v_s*(1 - z_gl/width)**2, 0.0)
weights = np.append(gl_w*width/2*np.exp(-z_gl/escape)/escape, np.exp(-width/escape))
mean_shift = eta*v_s
spread = np.sqrt(weights @ (shifts - mean_shift)**2)
third_moment = weights @ (shifts - mean_shift)**3
fwhm_to_sigma = 1/np.sqrt(8*np.log(2))


def peak_maximum(fwhm):
    sigma = fwhm*fwhm_to_sigma
    slope = lambda e: weights @ ((shifts - e)*np.exp(-(e - shifts)**2/(2*sigma**2)))
    return brentq(slope, 0.3*v_s, v_s, xtol=1e-13)


energy = np.linspace(-5, 6, 2201)
sigma_one = 1.0*fwhm_to_sigma
spectrum = np.exp(-(energy[:, None] - shifts)**2/(2*sigma_one**2)) @ weights
centroid = simpson(energy*spectrum, x=energy)/simpson(spectrum, x=energy)
assert abs(centroid - mean_shift) < 1e-7
broad = 10.0
predicted_offset = -third_moment/(2*(broad*fwhm_to_sigma)**2)
assert abs((peak_maximum(broad) - mean_shift)/predicted_offset - 1) < 0.03
linewidths = (0.2, 0.5, 1.0, 2.0)
peaks = [peak_maximum(f) for f in linewidths]
assert all(a > b > mean_shift for a, b in zip(peaks, peaks[1:]))

# ---------------- random donor positions ----------------
fourier = quad(lambda k: np.tanh(k)/(2*k**2) - 1/(2*k*np.cosh(k)**2),
               1e-4, 40, limit=300)[0] + 1/80
variance_factor = fourier/(2*np.pi)
# real-space check: image charges, lengths in units of the depletion width
g_x, g_w = np.polynomial.legendre.leggauss(80)
t, t_w = (g_x + 1)/2, g_w/2
rho, rho_w = 6*t**3, 18*t**2*t_w
zed, zed_w = t**3, 3*t**2*t_w
potential = np.zeros((80, 80))
for image in range(-40, 41):
    end_weight = 0.5 if abs(image) == 40 else 1.0
    distance = np.sqrt(rho[:, None]**2 + (zed[None, :] + 2*image)**2)
    potential += end_weight*(-1)**image/distance/(2*np.pi)
image_factor = (2*np.pi*rho*rho_w) @ potential**2 @ zed_w
assert abs(image_factor/variance_factor - 1) < 0.01
donor_rms = np.sqrt(donors*(q_e/eps)**2*width*1e-9*variance_factor)
donor_spacing = donors**(-1/3)*1e9

# ---------------- restoring current, photovoltage, tunnelling ----------------
barrier = v_s - fermi_level
prefactor = q_e*mass*(kT*q_e)**2/(2*np.pi**2*hbar**3)*1e-4      # A/cm^2
thermionic = prefactor*np.exp(-barrier/kT)
flux = quad(lambda y: np.log1p(np.exp(-barrier/kT - y))*np.exp(barrier/kT),
            0, 50, epsabs=1e-10)[0]
assert abs(prefactor*np.exp(-barrier/kT)*flux/thermionic - 1) < 1e-6
photovoltage = kT*np.log1p(hole_current/thermionic)
tunnel_exponent = width*1e-9*np.sqrt(2*mass*v_s*q_e)/hbar
action = quad(lambda z: 2*np.sqrt(2*mass*q_e*v_s*(1 - z/width)**2)/hbar*1e-9,
              0, width)[0]
assert abs(action/tunnel_exponent - 1) < 1e-8
assert tunnel_exponent < barrier/kT
peak_field = 2*v_s/width*10                                     # MV/cm

# ---------------- output ----------------
print(f"depletion width W = {width:.1f} nm")
print(f"escape depth lambda = {escape:.1f} nm")
print(f"ratio r = lambda/W = {ratio:.3f}")
print(f"bulk share of signal exp(-W/lambda) = {np.exp(-1/ratio):.6f}")
print(f"first part 1 - 2r = {1 - 2*ratio:.4f}")
print(f"second part 2r^2(1 - exp(-1/r)) = {2*ratio**2*(1 - np.exp(-1/ratio)):.6f}")
print(f"visible fraction, formula = {eta:.6f}")
print(f"visible fraction, quadrature = {average_by_quadrature(ratio):.6f}")
print(f"donor density = {donors_cm3:.1e} cm^-3")
print(f"relative permittivity = {eps_rel:.1f}")
print(f"effective mass = {mass_rel:.2f} electron masses")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"surface band bending Vs = {v_s:.4f} eV")
print(f"mean core-level shift = {mean_shift:.4f} eV")
print(f"hidden part of band bending = {v_s - mean_shift:.4f} eV")
print(f"standard deviation of shifts = {spread:.4f} eV")
print(f"third central moment of shifts = {third_moment:.6f} eV^3")
print(f"centroid of simulated line, FWHM 1 eV = {centroid:.4f} eV")
for f, p in zip(linewidths, peaks):
    print(f"peak maximum, FWHM {f:.1f} eV = {p:.4f} eV, fraction {p/v_s:.4f}")
print(f"visible fraction at 60 degrees = {eta_angle:.4f}")
print(f"visible fraction, lambda 20% shorter = {visible_fraction(0.8*ratio):.4f}")
print(f"visible fraction, lambda 20% longer = {visible_fraction(1.2*ratio):.4f}")
print(f"cold-carrier error, kT 2 meV = {cold_errors[0]:.6f}")
print(f"cold-carrier error, kT 1 meV = {cold_errors[1]:.6f}")
print(f"bulk Fermi level above band edge = {fermi_level:.4f} eV")
print(f"visible fraction with Fermi-Dirac tail = {eta_real:.4f}")
print(f"mean donor spacing N^(-1/3) = {donor_spacing:.2f} nm")
print(f"donor integral I = {fourier:.4f}")
print(f"rms surface potential, random donors = {donor_rms:.3f} eV")
print(f"surface barrier above Fermi level = {barrier:.4f} eV")
print(f"thermionic restoring current = {thermionic:.2e} A/cm^2")
print(f"rough photohole current = {hole_current:.1e} A/cm^2")
print(f"photovoltage, thermionic estimate = {photovoltage:.4f} V")
print(f"thermionic exponent = {barrier/kT:.2f}")
print(f"tunnelling exponent = {tunnel_exponent:.2f}")
print(f"peak field = {peak_field:.2f} MV/cm")
print(f"rough breakdown field = {breakdown_rough:.1f} MV/cm")
print("success")
```

Running it gives:

```
depletion width W = 10.0 nm
escape depth lambda = 2.0 nm
ratio r = lambda/W = 0.200
bulk share of signal exp(-W/lambda) = 0.006738
first part 1 - 2r = 0.6000
second part 2r^2(1 - exp(-1/r)) = 0.079461
visible fraction, formula = 0.679461
visible fraction, quadrature = 0.679461
donor density = 1.0e+19 cm^-3
relative permittivity = 10.0
effective mass = 0.20 electron masses
temperature = 300 K, kT = 0.02585 eV
surface band bending Vs = 0.9048 eV
mean core-level shift = 0.6147 eV
hidden part of band bending = 0.2900 eV
standard deviation of shifts = 0.2297 eV
third central moment of shifts = -0.010175 eV^3
centroid of simulated line, FWHM 1 eV = 0.6147 eV
peak maximum, FWHM 0.2 eV = 0.7804 eV, fraction 0.8626
peak maximum, FWHM 0.5 eV = 0.6960 eV, fraction 0.7693
peak maximum, FWHM 1.0 eV = 0.6419 eV, fraction 0.7095
peak maximum, FWHM 2.0 eV = 0.6218 eV, fraction 0.6872
visible fraction at 60 degrees = 0.8200
visible fraction, lambda 20% shorter = 0.7311
visible fraction, lambda 20% longer = 0.6334
cold-carrier error, kT 2 meV = 0.000425
cold-carrier error, kT 1 meV = 0.000212
bulk Fermi level above band edge = 0.0771 eV
visible fraction with Fermi-Dirac tail = 0.6891
mean donor spacing N^(-1/3) = 4.64 nm
donor integral I = 0.5000
rms surface potential, random donors = 0.161 eV
surface barrier above Fermi level = 0.8277 eV
thermionic restoring current = 2.70e-08 A/cm^2
rough photohole current = 1.0e-07 A/cm^2
photovoltage, thermionic estimate = 0.0400 V
thermionic exponent = 32.01
tunnelling exponent = 21.79
peak field = 1.81 MV/cm
rough breakdown field = 3.0 MV/cm
success
```
